# Interlayer Exciton g-Factors in MoSe2/WSe2: Valley Pairing and Registry: test program

```python
"""
Result under test: g = [E(sigma+) - E(sigma-)]/(muB B) of interlayer excitons
with the electron in MoSe2 and the hole in WSe2:
  60 degrees, registry H_h^h, spin-flip exciton:        g = -2 (Lc + Lv + 2)
  zero degrees, registry R_h^X, spin-conserving exciton: g = +2 (Lv - Lc)
Lc, Lv : orbital moments (units of muB) of the MoSe2 conduction edge and the
WSe2 valence edge, each in the valley where its own layer has a valence edge
with m = +2, spin up.  A band edge shifts by +muB B (L + s), s = +1 or -1.
Registry S_h^x: site x (h hollow, X Se, M metal) of MoSe2 lies above the
hollow of WSe2; S = R for zero degrees, S = H for 60 degrees.
Lengths in nm, energies in eV, fields in T.
"""
import numpy as np
from scipy import constants as sc
from scipy.sparse.linalg import eigsh

MU_B = sc.physical_constants["Bohr magneton in eV/T"][0]
H2M = sc.hbar**2 / sc.m_e / sc.e * 1e18          # hbar^2/m0 in eV nm^2
COUL = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9   # e^2/(4 pi eps0) in eV nm
KB = sc.k / sc.e

# Rough typical parameters
a = 0.33                       # lattice constant of both layers
half_thick = 0.167             # height of Se above the metal plane
t_mo, gap_mo = 0.9, 1.5
t_w, gap_w = 1.2, 1.6
field, temp = 10.0, 4.0
eps_env, layer_dist, r_screen = 4.5, 0.65, 2.0
split_c, split_v = 0.02, 0.19  # spin splittings of the MoSe2 edges

print(f"lattice constant {a:.2f} nm, Se height {half_thick:.3f} nm")
print(f"MoSe2: hopping {t_mo:.2f} eV, gap {gap_mo:.2f} eV")
print(f"WSe2: hopping {t_w:.2f} eV, gap {gap_w:.2f} eV")
print(f"field {field:.1f} T, temperature {temp:.1f} K")

# ---- Orbital moments: formula, projector derivative, Landau levels ----
def lattice_moment(t, gap, k=0.0):
    hv = a * t
    return 2 * hv**2 / (H2M * gap) * gap**2 / (gap**2 + 4 * hv**2 * k**2)

def dirac(kx, ky, t, gap):
    hv = a * t
    return np.array([[gap / 2, hv * (kx - 1j * ky)],
                     [hv * (kx + 1j * ky), -gap / 2]])

def moment_from_states(t, gap, k, band):
    """band 1 = conduction, 0 = valence; returns lattice and atomic parts."""
    def projector(kx, ky):
        vec = np.linalg.eigh(dirac(kx, ky, t, gap))[1][:, band]
        return np.outer(vec, vec.conj())
    step = 1e-4
    dpx = (projector(k + step, 0) - projector(k - step, 0)) / (2 * step)
    dpy = (projector(k, step) - projector(k, -step)) / (2 * step)
    ham = dirac(k, 0, t, gap)
    val, vecs = np.linalg.eigh(ham)
    u = vecs[:, band]
    inner = (dpx @ u).conj() @ (ham - val[band] * np.eye(2)) @ (dpy @ u)
    return -2 * inner.imag / H2M, 2 * abs(u[1])**2

def atomic_moment(t, gap, k, band):
    cosine = gap / np.sqrt(gap**2 + 4 * (a * t * k)**2)
    return 1 - cosine if band == 1 else 1 + cosine

for t, gap in ((t_mo, gap_mo), (t_w, gap_w)):
    for k in (0.0, 0.7, 1.5):
        for band in (0, 1):
            lat, atom = moment_from_states(t, gap, k, band)
            assert abs(lat - lattice_moment(t, gap, k)) < 1e-5
            assert abs(atom - atomic_moment(t, gap, k, band)) < 1e-9

def landau_edges(t, gap, valley, b):
    """Lowest conduction and highest valence Landau level of a Dirac layer."""
    n = 30
    length = np.sqrt(sc.hbar / (sc.e * b)) * 1e9
    lower = np.zeros((n - 1, n))
    for j in range(1, n):
        lower[j - 1, j] = np.sqrt(j)
    coup = lower if valley == 1 else -lower.T
    coup = coup * a * t * np.sqrt(2) / length
    nc, nv = coup.shape
    ham = np.block([[gap / 2 * np.eye(nc), coup],
                    [coup.T, -gap / 2 * np.eye(nv)]])
    val = np.linalg.eigvalsh(ham)
    return val[val > 0].min(), val[val < 0].max()

D_mo, D_w = lattice_moment(t_mo, gap_mo), lattice_moment(t_w, gap_w)
Lc, Lv = D_mo, 2 + D_w
for t, gap, D in ((t_mo, gap_mo, D_mo), (t_w, gap_w, D_w)):
    plus, minus = landau_edges(t, gap, 1, 1.0), landau_edges(t, gap, -1, 1.0)
    for edge in (0, 1):
        assert abs((plus[edge] - minus[edge]) / (2 * MU_B) - D) < 5e-3
print(f"lattice moment MoSe2 {D_mo:.3f}, WSe2 {D_w:.3f} muB")
print(f"Dirac band mass MoSe2 {1/D_mo:.3f}, WSe2 {1/D_w:.3f} m0")
print(f"Lc (MoSe2) {Lc:.3f}, Lv (WSe2) {Lv:.3f} muB")

# ---- Chirality: which Se position belongs to an m = +2 valence edge ----
K = np.array([4 * np.pi / (3 * a), 0.0])
A = np.array([0.0, -a / np.sqrt(3)])             # Se relative to W

def rotated(vec, turns):
    ang = 2 * np.pi * turns / 3
    c, s = np.cos(ang), np.sin(ang)
    return np.array([c * vec[0] - s * vec[1], s * vec[0] + c * vec[1]])

def d_tensor(m):
    if m == 0:
        return np.diag([-1, -1, 2]).astype(complex) / np.sqrt(6)
    sg = 1j * np.sign(m)
    return np.array([[1, sg, 0], [sg, -1, 0], [0, 0, 0]]) / 2

def chalcogen_shift(m, se_pos, ratio):
    """Second-order shift of d_m at K, unit V_pdpi^2/(Ed - Ep)."""
    total = 0.0
    T = d_tensor(m).conj()
    for side in (1, -1):
        amp = np.zeros(3, complex)
        for j in range(3):
            pos = rotated(se_pos, j)
            n = np.array([pos[0], pos[1], side * half_thick])
            n = n / np.linalg.norm(n)
            ntn = n @ T @ n
            hop = (ratio * np.sqrt(1.5) * n * ntn
                   + np.sqrt(2) * (T @ n - n * ntn))
            amp += np.exp(1j * K @ pos) * hop
        total += np.sum(abs(amp)**2)
    return total

for ratio in (-1.5, -2.2, -3.0):
    s2, s0, sm2 = [chalcogen_shift(m, A, ratio) for m in (2, 0, -2)]
    assert s2 < s0 < sm2
    assert abs(chalcogen_shift(-2, -A, ratio) - s2) < 1e-9
# Metal-metal hopping: same diagonal for d+2 and d-2, no mixing at K
rng = np.random.default_rng(1)
dds, ddp, ddd = rng.normal(size=3)
real_d = [np.diag([1, -1, 0]) / np.sqrt(2),
          np.array([[0, 1, 0], [1, 0, 0], [0, 0, 0]]) / np.sqrt(2)]
hop_sum = np.zeros((2, 2), complex)
for j in range(6):
    n = np.array([np.cos(j * np.pi / 3), np.sin(j * np.pi / 3), 0])
    for p in range(2):
        for q in range(2):
            P, Q = real_d[p], real_d[q]
            sig = 1.5 * (n @ P @ n) * (n @ Q @ n)
            pi_ = 2 * (n @ P @ Q @ n - (n @ P @ n) * (n @ Q @ n))
            dlt = np.trace(P @ Q) - sig - pi_
            hop_sum[p, q] += (np.exp(1j * a * K @ n[:2])
                              * (dds * sig + ddp * pi_ + ddd * dlt))
to_m = np.array([[1, 1], [1j, -1j]]) / np.sqrt(2)
hop_m = to_m.conj().T @ hop_sum @ to_m
assert abs(hop_m[0, 0] - hop_m[1, 1]) < 1e-9 and abs(hop_m[0, 1]) < 1e-9
shifts = [chalcogen_shift(m, A, -2.2) for m in (2, 0, -2)]
print("Se-induced level shifts at K, unit Vpdpi^2/(Ed-Ep), ratio -2.2:")
print("  d+2 %.2f, d0 %.2f, d-2 %.2f" % tuple(shifts))

# ---- Spin-orbit mixing of the spin-down d0 state ----
ms = np.arange(2, -3, -1)
Lz = np.diag(ms).astype(float)
Lup = np.diag([np.sqrt(6 - m * (m + 1)) for m in ms[1:]], 1)
Sz, Sup = np.diag([0.5, -0.5]), np.array([[0, 1.0], [0, 0]])
LS = np.kron(Lz, Sz) + 0.5 * (np.kron(Lup, Sup.T) + np.kron(Lup.T, Sup))
d0_down = np.kron(ms == 0, [0, 1]).astype(float)
up_part = (LS @ d0_down).reshape(5, 2)[:, 0]
assert list(ms[abs(up_part) > 1e-12]) == [-1]
assert LS[0, 0] > LS[1, 1]                       # m=+2: spin up lies higher

# ---- Selection rules from matrix elements of Bloch sums ----
b1 = 2 * np.pi / a * np.array([1, -1 / np.sqrt(3)])
b2 = 2 * np.pi / a * np.array([0, 2 / np.sqrt(3)])
waves = np.array([K + i * b1 + j * b2
                  for i in range(-9, 10) for j in range(-9, 10)])
waves = waves[np.linalg.norm(waves, axis=1) < 5.5 * K[0]]
q_plus = waves[:, 0] + 1j * waves[:, 1]

def bloch(m, centre, width=0.10):
    ang = q_plus**m if m >= 0 else q_plus.conj()**(-m)
    return (ang * np.exp(-abs(q_plus)**2 * width**2 / 2)
            * np.exp(-1j * waves @ centre))

worst_forbidden, least_allowed = 0.0, 1.0
def polarization(m_c, offset):
    """Helicity +1, -1, or 0 (z) of W d+2 -> Mo d_(m_c) at WSe2 K."""
    global worst_forbidden, least_allowed
    pair = bloch(m_c, offset).conj() * bloch(2, np.zeros(2))
    ops = {1: q_plus, -1: q_plus.conj(), 0: np.full(len(waves), K[0])}
    size = {p: abs(np.sum(pair * op)) / np.sum(abs(pair * op))
            for p, op in ops.items()}
    ranked = sorted(size, key=size.get)
    worst_forbidden = max(worst_forbidden, size[ranked[1]])
    least_allowed = min(least_allowed, size[ranked[2]])
    return ranked[2]

def g_value(stack_sign, spin, helicity, lc=Lc, lv=Lv):
    return 2 * helicity * ((stack_sign * lc + spin) - (lv + 1))

names = {1: "sigma+", -1: "sigma-", 0: "z"}
table = {}
print("polarization at WSe2 K and g (no g for z):")
for stack, sign in (("R", 1), ("H", -1)):
    for site, shift in (("h", -sign), ("X", sign), ("M", 0)):
        n = (-1 - shift) % 3                     # Mo sits at n*A from W
        words = []
        for label, m_c, spin in (("conserving", 0, 1), ("flip", -1, -1)):
            pol = polarization(m_c, n * A)
            rule = {0: 0, 1: 1, 2: -1}[(m_c + n - 2) % 3]
            assert pol == rule
            g = g_value(sign, spin, pol) if pol else None
            table[stack, site, label] = (pol, g)
            words.append(f"{label} {names[pol]}"
                         + (f" {g:+.2f}" if pol else ""))
        print(f"  {stack}_h^{site}: " + "; ".join(words))
assert worst_forbidden < 1e-10 and least_allowed > 1e-2
print(f"largest forbidden element {worst_forbidden:.0e}, "
      f"smallest allowed {least_allowed:.2f} (relative)")

# ---- The two headline g-factors against Landau-level transitions ----
pol_H, g_H = table["H", "h", "flip"]
pol_R, g_R = table["R", "X", "conserving"]

def g_from_landau(stack_sign, spin, helicity, b=1.0):
    def transition(w_valley):
        mo_valley = stack_sign * w_valley
        e_c = landau_edges(t_mo, gap_mo, mo_valley, b)[0]
        e_v = landau_edges(t_w, gap_w, w_valley, b)[1]
        return e_c - e_v + MU_B * b * w_valley * (spin - (2 + 1))
    return helicity * (transition(1) - transition(-1)) / (MU_B * b)

assert abs(g_from_landau(-1, -1, pol_H) + 2 * (Lc + Lv + 2)) < 0.02
assert abs(g_from_landau(1, 1, pol_R) - 2 * (Lv - Lc)) < 0.02
assert abs(g_H + 2 * (Lc + Lv + 2)) < 1e-9
assert abs(g_R - 2 * (Lv - Lc)) < 1e-9
mono = []
for t, gap in ((t_mo, gap_mo), (t_w, gap_w)):
    up, dn = landau_edges(t, gap, 1, 1.0), landau_edges(t, gap, -1, 1.0)
    diff = (up[0] - up[1]) - (dn[0] - dn[1])
    mono.append(polarization(0, np.zeros(2)) * (diff / MU_B - 4))
assert max(abs(np.array(mono) + 4)) < 0.01
print(f"g of one layer alone: MoSe2 {mono[0]:.2f}, WSe2 {mono[1]:.2f}")
print(f"band-edge g: 60 degrees {g_H:.2f}, zero degrees {g_R:+.2f}")
print(f"splitting at {field:.0f} T: {1e3*g_H*MU_B*field:.2f} meV and "
      f"{1e3*g_R*MU_B*field:+.2f} meV")

# ---- Moments demanded by the rough measured pair ----
rough_H, rough_R = -16.0, 7.0
Lc_fit, Lv_fit = np.linalg.solve([[-2, -2], [-2, 2]], [rough_H + 4, rough_R])
print(f"rough pair {rough_H:.0f}, {rough_R:+.0f} demands "
      f"Lc {Lc_fit:.2f}, Lv {Lv_fit:.2f} muB")
pol_up = table["H", "h", "conserving"][0]
print(f"same Lc and Lv, upper 60-degree line: g "
      f"{g_value(-1, 1, pol_up, Lc_fit, Lv_fit):+.2f}")
Lc_upper = lattice_moment(t_mo, gap_mo + split_c + split_v)
print(f"MoSe2 spin splittings: conduction {1e3*split_c:.0f} meV, "
      f"valence {1e3*split_v:.0f} meV")
print(f"upper 60-degree line, model: {g_value(-1, 1, pol_up):+.2f}; with "
      f"spin-dependent gap {g_value(-1, 1, pol_up, Lc_upper):+.2f}")

# ---- Exciton equation: average of the band shifts over k ----
# The average omits the envelope's coupling to the field through the Berry
# connections, which offsets much of the reduction in |g|; it is therefore
# not the full effect of binding on g.
def exciton(n, k_max):
    axis = np.linspace(-k_max, k_max, n)
    dk = axis[1] - axis[0]
    kx, ky = [m.ravel() for m in np.meshgrid(axis, axis, indexing="ij")]
    k = np.hypot(kx, ky)
    q = np.hypot(kx[:, None] - kx, ky[:, None] - ky)
    np.fill_diagonal(q, 1.0)
    kernel = np.exp(-q * layer_dist) / (q * (1 + r_screen * q))
    np.fill_diagonal(kernel, 4 * np.arcsinh(1) / dk - layer_dist - r_screen)
    ham = -2 * np.pi * COUL / eps_env * (dk / (2 * np.pi))**2 * kernel
    kinetic = sum((np.sqrt(gap**2 + 4 * (a * t * k)**2) - gap) / 2
                  for t, gap in ((t_mo, gap_mo), (t_w, gap_w)))
    ham[np.diag_indices_from(ham)] += kinetic
    return ham, k, dk

def ground(ham):
    val, vec = eigsh(ham, k=1, which="SA", ncv=40, v0=np.ones(len(ham)))
    return val[0], vec[:, 0]

def band_shift(k, stack_sign, spin):
    lc = lattice_moment(t_mo, gap_mo, k) + atomic_moment(t_mo, gap_mo, k, 1)
    lv = lattice_moment(t_w, gap_w, k) + atomic_moment(t_w, gap_w, k, 0)
    return stack_sign * lc + spin - lv - 1

cases = ((-1, -1, pol_H), (1, 1, pol_R))
n_grid = 41
ham, k, dk = exciton(n_grid, 2.5)
energy, phi = ground(ham)
g_avg = [2 * p * np.sum(phi**2 * band_shift(k, st, sp)) for st, sp, p in cases]
for (st, sp, p), g in zip(cases, g_avg):
    zeeman = np.diag(MU_B * field * band_shift(k, st, sp))
    diff = ground(ham + zeeman)[0] - ground(ham - zeeman)[0]
    assert abs(p * diff / (MU_B * field) - g) < 1e-3
ham2, k2, _ = exciton(n_grid, 3.2)
energy2, phi2 = ground(ham2)
g_avg2 = [2 * p * np.sum(phi2**2 * band_shift(k2, st, sp))
          for st, sp, p in cases]
assert abs(energy2 / energy - 1) < 0.05
assert max(abs(np.array(g_avg) - g_avg2)) < 0.1

r_axis = 2 * np.pi * np.fft.fftfreq(n_grid, dk)
dens = abs(np.fft.fft2(phi.reshape(n_grid, n_grid)))**2
dens /= dens.sum()
r2 = np.sum(dens * (r_axis[:, None]**2 + r_axis**2))
mu = 1 / (D_mo + D_w)
diamag = sc.e * field**2 * r2 * 1e-18 / (8 * mu * sc.m_e)
print(f"exciton: dielectric constant {eps_env:.1f}, layer distance "
      f"{layer_dist:.2f} nm, screening length {r_screen:.1f} nm")
print(f"binding energy on this coarse k mesh {-1e3*energy:.0f} meV, rms radius {np.sqrt(r2):.1f} nm")
print(f"k-averaged g: 60 degrees {g_avg[0]:.2f}, "
      f"zero degrees {g_avg[1]:+.2f}")
print(f"diamagnetic shift (equal for both helicities) {1e3*diamag:.3f} meV")

# ---- Temperature ----
kt = KB * temp
print(f"thermal energy {1e3*kt:.3f} meV")
print(f"Boltzmann factor of upper spin state (zero field) "
      f"{np.exp(-split_c/kt):.0e}")
print(f"Boltzmann factor of upper Zeeman branch: 60 degrees "
      f"{np.exp(-abs(g_H)*MU_B*field/kt):.0e}, zero degrees "
      f"{np.exp(-abs(g_R)*MU_B*field/kt):.0e}")

assert abs(g_H - rough_H) < 1.5 and abs(g_R - rough_R) < 1.5
print("every check passed")
```

It prints:

```
lattice constant 0.33 nm, Se height 0.167 nm
MoSe2: hopping 0.90 eV, gap 1.50 eV
WSe2: hopping 1.20 eV, gap 1.60 eV
field 10.0 T, temperature 4.0 K
lattice moment MoSe2 1.543, WSe2 2.572 muB
Dirac band mass MoSe2 0.648, WSe2 0.389 m0
Lc (MoSe2) 1.543, Lv (WSe2) 4.572 muB
Se-induced level shifts at K, unit Vpdpi^2/(Ed-Ep), ratio -2.2:
  d+2 0.32, d0 6.01, d-2 10.56
polarization at WSe2 K and g (no g for z):
  R_h^h: conserving sigma+ -6.06; flip z
  R_h^X: conserving sigma- +6.06; flip sigma+ -10.06
  R_h^M: conserving z; flip sigma- +10.06
  H_h^h: conserving sigma- +12.23; flip sigma+ -16.23
  H_h^X: conserving sigma+ -12.23; flip z
  H_h^M: conserving z; flip sigma- +16.23
largest forbidden element 6e-16, smallest allowed 0.88 (relative)
g of one layer alone: MoSe2 -4.00, WSe2 -4.00
band-edge g: 60 degrees -16.23, zero degrees +6.06
splitting at 10 T: -9.40 meV and +3.51 meV
rough pair -16, +7 demands Lc 1.25, Lv 4.75 muB
same Lc and Lv, upper 60-degree line: g +12.00
MoSe2 spin splittings: conduction 20 meV, valence 190 meV
upper 60-degree line, model: +12.23; with spin-dependent gap +11.85
exciton: dielectric constant 4.5, layer distance 0.65 nm, screening length 2.0 nm
binding energy on this coarse k mesh 83 meV, rms radius 2.5 nm
k-averaged g: 60 degrees -15.94, zero degrees +5.87
diamagnetic shift (equal for both helicities) 0.057 meV
thermal energy 0.345 meV
Boltzmann factor of upper spin state (zero field) 6e-26
Boltzmann factor of upper Zeeman branch: 60 degrees 1e-12, zero degrees 4e-05
every check passed
```
